# Zero-field splitting of two point spins and the distance it implies: a numerical check

```python
"""Axial splitting of two point electron spins coupled as magnetic dipoles.

Result under test: D = E(m=+-1) - E(m=0) = -(3/8) g^2 alpha^2 / r^3
in atomic units, so |D|/h is about 78 MHz / (r in nm)^3.
r: distance of the spins, n: unit vector joining them, g: electron g-factor,
alpha: fine-structure constant, J: isotropic exchange in J s1.s2.
Numerical side: SI dipole law, finite-difference derivatives of 1/r and
diagonalization of the four-state spin Hamiltonian. Energies eV, lengths angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

g = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
alpha = const.fine_structure
h_eV = const.h / const.e

# Dipole coupling constant from SI constants, in eV angstrom^3
K_SI = const.mu_0 / (4 * np.pi) * (g * mu_B) ** 2 / const.e * 1e30

# Spin-1/2 operators of the two electrons
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
s1 = [np.kron(p / 2, np.eye(2)) for p in pauli]
s2 = [np.kron(np.eye(2), p / 2) for p in pauli]
S = [a + b for a, b in zip(s1, s2)]
S_squared = sum(a @ a for a in S)
s1_dot_s2 = sum(a @ b for a, b in zip(s1, s2))


def dipole_tensor(separation):
    """Minus K times the second derivatives of 1/r, by central differences."""
    x = np.asarray(separation, float)
    step = 1e-3 * np.linalg.norm(x)
    unit = np.eye(3) * step

    def inverse(v):
        return 1 / np.linalg.norm(v)

    T = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            if i == j:
                d2 = inverse(x + unit[i]) - 2 * inverse(x) + inverse(x - unit[i])
            else:
                d2 = (inverse(x + unit[i] + unit[j]) - inverse(x + unit[i] - unit[j])
                      - inverse(x - unit[i] + unit[j])
                      + inverse(x - unit[i] - unit[j])) / 4
            T[i, j] = -K_SI * d2 / step**2
    return T


def pair_hamiltonian(T, J=0.0):
    H = J * s1_dot_s2
    for i in range(3):
        for j in range(3):
            H = H + T[i, j] * s1[i] @ s2[j]
    return H


def triplet_levels(T, J=0.0):
    energy, vec = np.linalg.eigh(pair_hamiltonian(T, J))
    spin = np.real(np.einsum("ik,ij,jk->k", vec.conj(), S_squared, vec))
    levels = energy[spin > 1]
    assert len(levels) == 3
    return levels


def axial_splitting(T, J=0.0):
    """Energy of the degenerate pair minus energy of the single level."""
    low, mid, high = triplet_levels(T, J)
    if high - mid > mid - low:
        return (low + mid) / 2 - high
    return (mid + high) / 2 - low


def D_formula(r):
    return -3 / 8 * g**2 * alpha**2 / (r / bohr) ** 3 * hartree


# Splitting for different distances, directions and exchange strengths
for r in (2.0, 3.0, 7.0):
    for direction in ([0, 0, 1], [1, 2, -2], [3, -1, 0.5]):
        n = np.array(direction, float) / np.linalg.norm(direction)
        T = dipole_tensor(r * n)
        for J in (0.0, 0.1, -0.1):
            assert abs(axial_splitting(T, J) / D_formula(r) - 1) < 2e-5
        # Whole operator, including the singlet, has the axial spin-one form
        S_n = sum(c * a for c, a in zip(n, S))
        axial = D_formula(r) * (S_n @ S_n - S_squared / 3)
        error = np.max(np.abs(pair_hamiltonian(T) - axial))
        assert error < 2e-5 * abs(D_formula(r))

# Individual levels at 3 angstrom against -K/(2 r^3) and +K/r^3
levels_3 = triplet_levels(dipole_tensor([0, 0, 3.0]))
K_au = g**2 * alpha**2 / 4 * hartree * bohr**3
expected = K_au / 27 * np.array([-0.5, -0.5, 1.0])
assert np.allclose(levels_3, expected, rtol=2e-5, atol=0)

# Coefficient and distance for the target splitting
coefficient = abs(D_formula(1.0))
coefficient_MHz_nm3 = coefficient / h_eV / 1e6 / 1e3
assert round(coefficient_MHz_nm3) == 78
target_GHz = 2.87
target = target_GHz * 1e9 * h_eV


def distance_by_search(goal):
    return brentq(lambda r: abs(axial_splitting(dipole_tensor([0, 0, r]))) / goal - 1,
                  1.0, 10.0)


r_target = (coefficient / target) ** (1 / 3)
assert abs(distance_by_search(target) / r_target - 1) < 1e-5
assert abs(r_target - 3) < 0.05
r_more = distance_by_search(1.1 * target)
r_less = distance_by_search(0.9 * target)
# Linear law dr/r = -(1/3) dD/D, checked with a small change of the target
small = 1e-2
slope = (distance_by_search(target * (1 + small))
         - distance_by_search(target * (1 - small))) / (2 * small * r_target)
assert abs(slope + 1 / 3) < 1e-3


# Pair shared equally among the three edges of an equilateral triangle
def triangle_splitting(side):
    angles = np.array([0, 2, 4]) * np.pi / 3
    edges = [side * np.array([np.cos(t), np.sin(t), 0]) for t in angles]
    return axial_splitting(sum(dipole_tensor(e) for e in edges) / 3)


for side in (2.0, 3.0):
    assert abs(triangle_splitting(side) / (-D_formula(side) / 2) - 1) < 2e-5
side_target = brentq(lambda a: triangle_splitting(a) / target - 1, 1.0, 10.0)
assert abs(side_target * 2 ** (1 / 3) / r_target - 1) < 1e-5

print(f"electron g-factor magnitude: {g:.5f}")
print(f"fine-structure constant: {alpha:.7f}")
print(f"dipole constant K: {K_SI:.4e} eV angstrom^3")
print(f"coefficient |D| r^3 = 3K/2: {coefficient:.4e} eV angstrom^3")
print(f"coefficient |D| r^3 / h: {coefficient_MHz_nm3:.2f} MHz nm^3")
print(f"triplet m=+-1 level at r = 3 angstrom: {levels_3[0]:.4e} eV")
print(f"triplet m=0 level at r = 3 angstrom: {levels_3[2]:.4e} eV")
print(f"signed D at r = 3 angstrom: {D_formula(3.0):.4e} eV")
for r in (2.0, 3.0, 4.0, 5.0, 10.0):
    print(f"|D| at r = {r:.1f} angstrom: {abs(D_formula(r)):.4e} eV")
print(f"target splitting: {target_GHz:.2f} GHz")
print(f"target splitting: {target:.4e} eV")
print(f"point-pair distance for target: {r_target:.3f} angstrom")
print(f"distance for target raised by 10 percent: {r_more:.3f} angstrom")
print(f"distance for target lowered by 10 percent: {r_less:.3f} angstrom")
print(f"relative slope (dr/r)/(dD/D): {slope:.4f} (no unit)")
print(f"triangle D at side 3 angstrom: {triangle_splitting(3.0):.4e} eV")
print(f"triangle side for target: {side_target:.3f} angstrom")
print("all assertions hold")
```

Output:

```
electron g-factor magnitude: 2.00232
fine-structure constant: 0.0072974
dipole constant K: 2.1522e-04 eV angstrom^3
coefficient |D| r^3 = 3K/2: 3.2284e-04 eV angstrom^3
coefficient |D| r^3 / h: 78.06 MHz nm^3
triplet m=+-1 level at r = 3 angstrom: -3.9856e-06 eV
triplet m=0 level at r = 3 angstrom: 7.9713e-06 eV
signed D at r = 3 angstrom: -1.1957e-05 eV
|D| at r = 2.0 angstrom: 4.0355e-05 eV
|D| at r = 3.0 angstrom: 1.1957e-05 eV
|D| at r = 4.0 angstrom: 5.0443e-06 eV
|D| at r = 5.0 angstrom: 2.5827e-06 eV
|D| at r = 10.0 angstrom: 3.2284e-07 eV
target splitting: 2.87 GHz
target splitting: 1.1869e-05 eV
point-pair distance for target: 3.007 angstrom
distance for target raised by 10 percent: 2.913 angstrom
distance for target lowered by 10 percent: 3.115 angstrom
relative slope (dr/r)/(dD/D): -0.3334 (no unit)
triangle D at side 3 angstrom: 5.9785e-06 eV
triangle side for target: 2.387 angstrom
all assertions hold
```
